# Basis and Field Settings for Finite-Field Hartree-Fock Sternheimer Factors: verification in Python

```python
"""Finite-field Hartree-Fock test of the Sternheimer factor gamma_infinity.

Result under test: V_total = (1 - gamma) V0 at the nucleus of a spherical ion,
where V0 is the field gradient V_zz of distant charges.  With D the electron
density matrix and B = (3z^2-r^2)/r^5, gamma = d Tr(D B)/dV0 at V0 = 0.
Atomic units: lengths in bohr, energies in hartree, electron charge -1.
Three charged rings make the quadrupole.  Axial symmetry leaves four blocks:
(s,d0), (p0,f0), (px,fx), (py,fy).  All other d and f components stay empty.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants
from scipy.integrate import quad
from pyscf import gto, scf


def pair(i, j):
    high, low = np.maximum(i, j), np.minimum(i, j)
    return high * (high + 1) // 2 + low


class AxialBasis:
    """One-centre Gaussian basis and its integrals in the occupied blocks."""

    def __init__(self, exponents):
        shells = [[l, [float(z), 1.0]] for l, zs in exponents.items() for z in zs]
        self.mol = mol = gto.M(atom="F 0 0 0", charge=-1,
                               basis={"F": shells}, verbose=0)
        starts = mol.ao_loc_nr()
        self.ao, self.ang, self.zeta = [], [], []
        # Component positions in PySCF's real spherical functions.
        for parts in ({0: 0, 2: 2}, {1: 2, 3: 3}, {1: 0, 3: 4}, {1: 1, 3: 2}):
            chosen = [i for i in range(mol.nbas) if int(mol.bas_angular(i)) in parts]
            angular = [int(mol.bas_angular(i)) for i in chosen]
            self.ao.append(np.array([starts[i] + parts[l]
                                     for i, l in zip(chosen, angular)], dtype=np.int64))
            self.ang.append(np.array(angular))
            self.zeta.append(np.array([mol.bas_exp(i)[0] for i in chosen]))
        self.first = np.concatenate([np.repeat(a, len(a)) for a in self.ao])
        self.second = np.concatenate([np.tile(a, len(a)) for a in self.ao])
        self.l1 = np.concatenate([np.repeat(a, len(a)) for a in self.ang])
        self.l2 = np.concatenate([np.tile(a, len(a)) for a in self.ang])
        self.sizes = [len(a) for a in self.ao]
        self.offsets = np.cumsum([0] + [n * n for n in self.sizes])

        self.kinetic_full = mol.intor("int1e_kin")
        with mol.with_rinv_origin((0.0, 0.0, 0.0)):
            self.inverse_full = mol.intor("int1e_rinv")
            second = mol.intor("int1e_ipiprinv", 9) + mol.intor("int1e_iprinvip", 9)
        second = second + second.transpose(0, 2, 1)
        self.gradient_full = second[8] - (second[0] + second[4] + second[8]) / 3
        rr = mol.intor("int1e_rr", 9)
        self.kinetic = self.pack(self.kinetic_full)
        self.inverse = self.pack(self.inverse_full)
        self.gradient = self.pack(self.gradient_full)
        self.quadrupole = self.pack(2 * rr[8] - rr[0] - rr[4])
        self.overlap = self.unpack(self.pack(mol.intor("int1e_ovlp")))

        repulsion = mol.intor("int2e", aosym="s8")
        a, b = self.first[:, None], self.second[:, None]
        c, d = self.first[None, :], self.second[None, :]
        self.two = repulsion[pair(pair(a, b), pair(c, d))]
        self.two -= 0.5 * repulsion[pair(pair(a, c), pair(b, d))]

    def pack(self, matrix):
        return matrix[self.first, self.second]

    def unpack(self, vector):
        return [vector[o:o + n * n].reshape(n, n)
                for o, n in zip(self.offsets[:-1], self.sizes)]

    def space(self, keep):
        return [np.eye(len(ls))[:, np.array([keep(l, z) for l, z in zip(ls, zs)])]
                for ls, zs in zip(self.ang, self.zeta)]


def hartree_fock(basis, h, occupied, space, density, coupling=1.0):
    """Closed-shell SCF; stops when every orbital rotation is below 5e-9."""
    ortho = []
    for t, s in zip(space, basis.overlap):
        w, v = np.linalg.eigh(t.T @ s @ t)
        ortho.append(t @ v / np.sqrt(w))
    focks, errors, orbitals, levels = [], [], None, None
    for _ in range(100):
        fock = h + coupling * (basis.two @ density)
        trial = fock
        if orbitals is not None:
            rotation = max(np.max(np.abs(c[:, n:].T @ f @ c[:, :n]
                                         / (e[n:, None] - e[None, :n])), initial=0.0)
                           for c, e, f, n in zip(orbitals, levels,
                                                 basis.unpack(fock), occupied))
            if rotation < 5e-9:
                return density, orbitals, levels, 0.5 * density @ (h + fock)
            error = np.concatenate([(x.T @ (f @ d @ s - s @ d @ f) @ x).ravel()
                                    for x, f, d, s in zip(ortho, basis.unpack(fock),
                                                         basis.unpack(density),
                                                         basis.overlap)])
            focks, errors = (focks + [fock])[-8:], (errors + [error])[-8:]
            if len(focks) > 1:
                differences = np.array(errors[:-1]) - error
                weights = np.linalg.lstsq(differences.T, -error, rcond=None)[0]
                trial = fock + weights @ (np.array(focks[:-1]) - fock)
        orbitals, levels, pieces = [], [], []
        for x, f, n in zip(ortho, basis.unpack(trial), occupied):
            e, v = np.linalg.eigh(x.T @ f @ x)
            c = x @ v
            orbitals.append(c)
            levels.append(e)
            pieces.append((2 * c[:, :n] @ c[:, :n].T).ravel())
        density = np.concatenate(pieces)
    raise RuntimeError("SCF did not converge")


def ground_state(basis, charge, occupied):
    sp = basis.space(lambda l, z: l < 2)
    zero = np.zeros(len(basis.first))
    h = basis.kinetic - charge * basis.inverse
    guess = hartree_fock(basis, basis.kinetic - 0.7 * charge * basis.inverse,
                         occupied, sp, zero, 0.0)[0]
    density = hartree_fock(basis, h, occupied, sp, guess)[0]
    return h, hartree_fock(basis, h, occupied, basis.space(lambda l, z: True), density)


def finite_field(basis, h, occupied, space, density, field, probe, size, coupling=1.0):
    plus = hartree_fock(basis, h + size * field, occupied, space, density, coupling)[0]
    minus = hartree_fock(basis, h - size * field, occupied, space, density, coupling)[0]
    return (plus - minus) / (2 * size), plus @ probe / size, -minus @ probe / size


def linear_response(basis, state, occupied, field, coupling=1.0):
    vectors, gaps = [], []
    for block, n in enumerate(occupied):
        c, e = state[1][block], state[2][block]
        for i in range(n):
            for a in range(n, len(e)):
                vector = np.zeros(len(basis.first))
                product = np.outer(c[:, a], c[:, i])
                vector[basis.offsets[block]:basis.offsets[block + 1]] = \
                    (0.5 * (product + product.T)).ravel()
                vectors.append(vector)
                gaps.append(e[a] - e[i])
    vectors = np.array(vectors)
    matrix = np.diag(gaps) + 4 * coupling * vectors @ (basis.two @ vectors.T)
    return -4 * vectors.T @ np.linalg.solve(matrix, vectors @ field)


def ring_charges(radius):
    """Positions and charges that give V_zz = 1 at the origin."""
    total = 7 * radius**3 / 18
    positions, charges = [], []
    for cosine, ring in ((np.sqrt(6 / 7), total / 2), (-np.sqrt(6 / 7), total / 2),
                         (0.0, -total)):
        sine = np.sqrt(1 - cosine**2)
        for angle in 2 * np.pi * np.arange(8) / 8:
            positions.append(radius * np.array([sine * np.cos(angle),
                                                sine * np.sin(angle), cosine]))
            charges.append(ring / 8)
    return np.array(positions), np.array(charges)


def charge_field(mol, radius):
    result = 0.0
    for position, charge in zip(*ring_charges(radius)):
        with mol.with_rinv_origin(position):
            result = result - charge * mol.intor("int1e_rinv")
    return result


grid = 0.03 * 2.8 ** np.arange(14)
limits = {0: (1, 13), 1: (0, 11), 2: (0, 7), 3: (1, 6)}
basis = AxialBasis({l: grid[a:b + 1] for l, (a, b) in limits.items()})
everything = basis.space(lambda l, z: True)
radius, strength = 20.0, 5e-4

# The charges: gradient at the origin and growth of the first impurity.
positions, charges = ring_charges(radius)
bare = np.sum(charges * (3 * positions[:, 2]**2 - radius**2)) / radius**5
assert abs(bare - 1) < 1e-12 and abs(charges.sum()) < 1e-9
deviations = []
for fraction in (0.04, 0.08):
    point = np.array([0.0, 0.0, fraction * radius])
    potential = np.sum(charges / np.linalg.norm(positions - point, axis=1))
    deviations.append(potential / (0.5 * point[2]**2) - 1)
impurity_power = np.log2(deviations[1] / deviations[0])
assert abs(impurity_power - 4) < 0.05
full_field = charge_field(basis.mol, radius)
leak = 0.0
for members in basis.ao:
    others = np.setdiff1d(np.arange(basis.mol.nao_nr()), members)
    leak = max(leak, np.max(np.abs(full_field[np.ix_(members, others)])))
assert leak < 1e-8
field = basis.pack(full_field)
pure_field = -0.25 * basis.quadrupole

# Field-gradient integrals against angular and radial quadrature.
nodes, node_weights = legendre.leggauss(12)
for la, lb, block in ((1, 1, 1), (0, 2, 0), (1, 3, 1)):
    i = np.where(basis.ang[block] == la)[0][4]
    j = np.where(basis.ang[block] == lb)[0][3]
    za, zb = basis.zeta[block][i], basis.zeta[block][j]
    pa, p2, pb = [legendre.legval(nodes, np.eye(5)[l]) for l in (la, 2, lb)]
    angular = 0.5 * np.sqrt((2 * la + 1) * (2 * lb + 1)) * np.sum(node_weights * pa * p2 * pb)
    norm_a = quad(lambda r: r**(2 * la + 2) * np.exp(-2 * za * r * r), 0, np.inf)[0]
    norm_b = quad(lambda r: r**(2 * lb + 2) * np.exp(-2 * zb * r * r), 0, np.inf)[0]
    radial = quad(lambda r: r**(la + lb - 1) * np.exp(-(za + zb) * r * r), 0, np.inf)[0]
    expected = 2 * angular * radial / np.sqrt(norm_a * norm_b)
    actual = basis.gradient_full[basis.ao[block][i], basis.ao[block][j]]
    assert abs(actual / expected - 1) < 1e-6

# Two independent electrons in the 1s orbital of charge 2: exact value 2/(3Z).
h_test = basis.kinetic - 2 * basis.inverse
change = finite_field(basis, h_test, [1, 0, 0, 0], everything,
                      np.zeros(len(basis.first)), pure_field, basis.gradient,
                      strength, 0.0)[0]
hydrogenic, hydrogenic_exact = change @ basis.gradient, 2 / (3 * 2)
assert abs(hydrogenic / hydrogenic_exact - 1) < 0.01  # finite Gaussian basis

ions = {"F-": (9, [2, 1, 1, 1]), "Ca2+": (20, [3, 2, 2, 2])}
data = {}
for name, (nuclear, occupied) in ions.items():
    h, state = ground_state(basis, nuclear, occupied)
    change = finite_field(basis, h, occupied, everything, state[0], field,
                          basis.gradient, strength)[0]
    gamma = change @ basis.gradient
    linear = linear_response(basis, state, occupied, pure_field) @ basis.gradient
    uncoupled = linear_response(basis, state, occupied, pure_field, 0.0) @ basis.gradient
    assert gamma < 0 and abs(gamma / linear - 1) < 1e-3
    reciprocal = finite_field(basis, h, occupied, everything, state[0],
                              -0.25 * basis.gradient, basis.quadrupole,
                              1e-4)[0] @ basis.quadrupole
    assert abs(reciprocal / gamma - 1) < 2e-3
    parts = []
    for la, lb in ((0, 2), (1, 1), (1, 3)):
        mask = ((basis.l1 == la) & (basis.l2 == lb)) | ((basis.l1 == lb) & (basis.l2 == la))
        parts.append(np.sum((change * basis.gradient)[mask]))
    assert abs(parts[1]) > abs(parts[0]) + abs(parts[2])
    data[name] = dict(h=h, state=state, occ=occupied, gamma=gamma, linear=linear,
                      uncoupled=uncoupled, reciprocal=reciprocal, parts=parts)

# Dependence on charge distance and on one-sided field size for the anion.
ion = data["F-"]
distances, distance_gammas = (4.0, 6.0, 8.0, 12.0), []
for distance in distances:
    near = basis.pack(charge_field(basis.mol, distance))
    distance_gammas.append(finite_field(basis, ion["h"], ion["occ"], everything,
                                        ion["state"][0], near, basis.gradient,
                                        strength)[0] @ basis.gradient)
distance_errors = np.abs(np.array(distance_gammas) - ion["linear"])
assert np.all(np.diff(distance_errors) < 0)
asymmetry = []
for size in (1e-3, 5e-4):
    _, upper, lower = finite_field(basis, ion["h"], ion["occ"], everything,
                                   ion["state"][0], field, basis.gradient, size)
    asymmetry.append(upper - lower)
assert abs(asymmetry[0] / asymmetry[1] - 2) < 0.05

# Ordinary RHF with every d and f component against the block calculation.
small = AxialBasis({0: grid[2:13], 1: grid[2:10], 2: grid[2:6], 3: grid[2:4]})
small_field = charge_field(small.mol, radius)
h_small, state_small = ground_state(small, 9, [2, 1, 1, 1])
density = hartree_fock(small, h_small + 1e-3 * small.pack(small_field), [2, 1, 1, 1],
                       small.space(lambda l, z: True), state_small[0])[0]
block_value = density @ small.gradient / 1e-3
h_full = small.kinetic_full - 9 * small.inverse_full + 1e-3 * small_field
reference = scf.RHF(small.mol)
reference.get_hcore = lambda *args: h_full
reference.conv_tol, reference.conv_tol_grad, reference.max_cycle = 1e-12, 1e-8, 60
reference.kernel()
full_value = np.sum(reference.make_rdm1() * small.gradient_full) / 1e-3
assert abs(full_value / block_value - 1) < 2e-3

# Exponent spacing: s,p-only response in the working and in a denser basis.
dense = AxialBasis({0: 0.084 * 2.2 ** np.arange(17), 1: 0.03 * 2.2 ** np.arange(15)})
spacing = {}
for name, (nuclear, occupied) in ions.items():
    ion = data[name]
    coarse = finite_field(basis, ion["h"], occupied, basis.space(lambda l, z: l < 2),
                          ion["state"][0], pure_field, basis.gradient,
                          strength)[0] @ basis.gradient
    h, state = ground_state(dense, nuclear, occupied)
    fine = finite_field(dense, h, occupied, dense.space(lambda l, z: True), state[0],
                        -0.25 * dense.quadrupole, dense.gradient,
                        strength)[0] @ dense.gradient
    assert abs(coarse / fine - 1) < 0.02  # different finite Gaussian spacings
    spacing[name] = (coarse, fine)


def truncated(name, space):
    ion = data[name]
    state = hartree_fock(basis, ion["h"], ion["occ"], space, ion["state"][0])
    change = finite_field(basis, ion["h"], ion["occ"], space, state[0], field,
                          basis.gradient, strength)[0]
    return change @ basis.gradient, 1000 * (state[3] - ion["state"][3])


rows = {}
for shell, low, high in ((1, 0, 8), (1, 0, 6), (1, 1, 11), (1, 2, 11), (1, 3, 11),
                         (2, 0, 5), (2, 0, 3), (2, 2, 7), (2, 3, 7), (2, 1, 0), (3, 1, 0)):
    space = basis.space(lambda l, z: l != shell or
                        (low <= high and 0.99 * grid[low] < z < 1.01 * grid[high]))
    label = (f"{'spdf'[shell]} {grid[low]:.3g} to {grid[high]:.4g}" if low <= high
             else f"no {'spdf'[shell]}")
    rows[shell, low, high] = (label, [truncated(name, space) for name in ions])
for high in (6, 4):
    results = []
    for name in ions:
        ion = data[name]
        space = [everything[0]]
        for block in (1, 2, 3):
            keep = (basis.ang[block] == 3) | (basis.zeta[block] < 1.01 * grid[high])
            space.append(np.hstack([ion["state"][1][block][:, :ion["occ"][block]],
                                    np.eye(basis.sizes[block])[:, keep]]))
        results.append(truncated(name, space))
    rows["contracted", high] = (f"p to {grid[high]:.3g} + occupied p", results)


def relative_change(key, column):
    name = list(ions)[column]
    return abs(rows[key][1][column][0] / data[name]["gamma"] - 1)


assert relative_change((1, 2, 11), 0) > relative_change((1, 2, 11), 1)
assert relative_change((1, 0, 6), 1) > relative_change((1, 0, 6), 0)
for column in (0, 1):
    assert relative_change(("contracted", 6), column) < relative_change((1, 0, 6), column)
    for key, (_, results) in rows.items():
        if key[0] in (2, 3):
            assert abs(results[column][1]) < 1e-5  # mEh, SCF rounding

unit = constants.physical_constants["atomic unit of electric field gradient"][0]
print(f"Charge distance R = {radius:.1f} bohr; applied V0 = {strength:.1e} a.u.")
print(f"Applied V0 = {strength * unit:.4e} V/m^2")
print(f"Charge of the two polar rings together, Q = {7 * strength * radius**3 / 18:.5f} e")
print(f"Power of r/R in first impurity relative to quadrupole = {impurity_power:.3f}")
for l, (low, high) in limits.items():
    print(f"{'spdf'[l]} basis: {high - low + 1} exponents, "
          f"{grid[low]:.3g} to {grid[high]:.5g} bohr^-2")
print(f"Exponent ratio = {grid[1] / grid[0]:.2f}")
print(f"Hydrogenic gamma, Z=2, two electrons: {hydrogenic:.5f}; exact {hydrogenic_exact:.5f}")
for name, ion in data.items():
    print(f"{name}: HF energy = {ion['state'][3]:.5f} Eh")
    print(f"{name}: highest p energy = {ion['state'][2][1][ion['occ'][1] - 1]:.5f} Eh")
    print(f"{name}: gamma_infinity, point charges = {ion['gamma']:.4f}")
    print(f"{name}: linear response = {ion['linear']:.4f}; uncoupled = {ion['uncoupled']:.4f}")
    print(f"{name}: reciprocal calculation = {ion['reciprocal']:.4f}")
    print(f"{name}: s-d, p-p, p-f parts = " + ", ".join(f"{x:.4f}" for x in ion["parts"]))
    print(f"{name}: total gradient = {(1 - ion['gamma']) * strength * unit:.4e} V/m^2")
    print(f"{name}: s,p-only gamma, ratio 2.8 / 2.2 = "
          f"{spacing[name][0]:.4f} / {spacing[name][1]:.4f}")
for distance, value in zip(distances, distance_gammas):
    print(f"F-: charges at {distance:.0f} bohr give gamma = {value:.4f}")
print(f"F-: gamma(+V0)-gamma(-V0), V0=1e-3: {asymmetry[0]:.5f}; 5e-4: {asymmetry[1]:.5f}")
print(f"F- small basis, one-sided gamma: blocks {block_value:.4f}; full RHF {full_value:.4f}")
print("Kept functions             gamma F-  gamma Ca2+  dE F-/mEh  dE Ca2+/mEh")
for label, results in rows.values():
    print(f"{label:25s} {results[0][0]:9.4f} {results[1][0]:10.4f} "
          f"{results[0][1]:11.4f} {results[1][1]:12.4f}")
print("success")
```

Running it gives:

```
Charge distance R = 20.0 bohr; applied V0 = 5.0e-04 a.u.
Applied V0 = 4.8587e+18 V/m^2
Charge of the two polar rings together, Q = 1.55556 e
Power of r/R in first impurity relative to quadrupole = 3.983
s basis: 13 exponents, 0.084 to 19506 bohr^-2
p basis: 12 exponents, 0.03 to 2488.1 bohr^-2
d basis: 8 exponents, 0.03 to 40.479 bohr^-2
f basis: 6 exponents, 0.084 to 14.457 bohr^-2
Exponent ratio = 2.80
Hydrogenic gamma, Z=2, two electrons: 0.33446; exact 0.33333
F-: HF energy = -99.45739 Eh
F-: highest p energy = -0.18101 Eh
F-: gamma_infinity, point charges = -29.2741
F-: linear response = -29.2690; uncoupled = -11.9940
F-: reciprocal calculation = -29.2689
F-: s-d, p-p, p-f parts = 0.8176, -30.7060, 0.6142
F-: total gradient = 1.4709e+20 V/m^2
F-: s,p-only gamma, ratio 2.8 / 2.2 = -30.4108 / -30.4137
Ca2+: HF energy = -676.07809 Eh
Ca2+: highest p energy = -1.87740 Eh
Ca2+: gamma_infinity, point charges = -13.8798
Ca2+: linear response = -13.8799; uncoupled = -9.6038
Ca2+: reciprocal calculation = -13.8790
Ca2+: s-d, p-p, p-f parts = 0.2522, -14.5831, 0.4511
Ca2+: total gradient = 7.2296e+19 V/m^2
Ca2+: s,p-only gamma, ratio 2.8 / 2.2 = -14.9307 / -14.9016
F-: charges at 4 bohr give gamma = -21.8861
F-: charges at 6 bohr give gamma = -27.8772
F-: charges at 8 bohr give gamma = -29.0461
F-: charges at 12 bohr give gamma = -29.2702
F-: gamma(+V0)-gamma(-V0), V0=1e-3: -0.58054; 5e-4: -0.28958
F- small basis, one-sided gamma: blocks -13.4217; full RHF -13.4217
Kept functions             gamma F-  gamma Ca2+  dE F-/mEh  dE Ca2+/mEh
p 0.03 to 113.3            -29.0625   -12.6708      0.4587     320.6689
p 0.03 to 14.46            -25.8909    -5.4758     47.0093   13406.2795
p 0.084 to 2488            -26.8439   -13.8928      0.1112       0.0404
p 0.235 to 2488            -13.0247   -13.9946     19.0421       0.2104
p 0.659 to 2488             -2.8789    -6.9570    452.6928     149.2862
d 0.03 to 5.163            -29.8549   -13.8692      0.0000       0.0000
d 0.03 to 0.6586           -29.8717   -13.9681      0.0000      -0.0000
d 0.235 to 40.48           -29.2339   -13.8784     -0.0000       0.0000
d 0.659 to 40.48           -29.1462   -13.7880      0.0000       0.0000
no d                       -29.8162   -14.1886      0.0000       0.0000
no f                       -29.7707   -14.4792     -0.0000       0.0000
p to 14.5 + occupied p     -29.2759   -13.8847     -0.0000       0.0000
p to 1.84 + occupied p     -29.3666   -13.8044     -0.0000       0.0000
success
```
